# Reversibility, stability and energy drift of Kolafa's ASPC predictor-corrector: verification in Python

```python
# Kolafa ASPC. n=K+2, N=C(2n-2,n-1). Predictor mu_p=sum_j B_j mu(t-jh), corrector
# mu=w*M(mu_p)+(1-w)*mu_p; lam = eigenvalue of Jacobian of SCF map M, xi=1-w(1-lam).
# Tested: B_j=(-1)^(j+1) j C(2n,n-j)/N solves sum B=1, odd moments 1..2K+1 = 0;
# w=(K+2)/(2K+3) is the largest mixing stable for all real lam in (-1,1);
# time-odd error and energy drift ~ h^(2K+3), time-even error ~ h^2.
# Example: NaCl RHF/STO-3G, mu = Loewdin density matrix, M = one Roothaan step.
import numpy as np, sympy as sp, mpmath as mp
from math import comb, factorial, pi, log, ceil
from fractions import Fraction as Fr
from numpy.polynomial import chebyshev as ch
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc
from pyscf import gto, scf

def B_exact(K):
    n = K+2
    return [Fr((-1)**(j+1)*j*comb(2*n, n-j), comb(2*n-2, n-1)) for j in range(1, n+1)]
Bf = lambda K: np.array([float(b) for b in B_exact(K)])
omega = lambda K: (K+2)/(2*K+3)
lead = lambda K: (K+2)/comb(2*K+2, K+1)
radius = lambda B, xi: np.abs(np.roots(np.r_[1.0, -xi*np.asarray(B)])).max()

# coefficients from the moment equations, moments, sine identity
th = np.linspace(0, pi, 41)
for K in range(8):
    n = K+2
    A_ = sp.Matrix([[1]*n]+[[j**m for j in range(1, n+1)] for m in range(1, 2*K+2, 2)])
    assert A_.det() != 0
    sol = [Fr(int(s.p), int(s.q)) for s in A_.LUsolve(sp.Matrix([1]+[0]*(n-1)))]
    assert sol == B_exact(K)
    S = lambda m: sum(b*(j+1)**m for j, b in enumerate(sol))
    assert S(2) == -Fr(K+2, 2*K+1) and sum(abs(b) for b in sol) == 2*K+3
    assert S(2*K+3) == (-1)**(K+1)*factorial(2*K+3)*Fr(n, comb(2*n-2, n-1))
    lhs = sum(float(b)*np.sin((j+1)*th) for j, b in enumerate(sol))
    assert np.allclose(lhs, lead(K)*np.sin(th)*(2-2*np.cos(th))**(n-1), atol=1e-11)
    if K < 4:
        print(f"K={K} B={[str(b) for b in sol]} S2={S(2)} S_{2*K+3}={S(2*K+3)} n/N={lead(K):.5f}")

# stability from the roots
mp.mp.dps = 30
for K in range(5):
    wc = brentq(lambda w: radius(Bf(K), 1-2*w)-1, 0.501, 1.0, xtol=1e-13)
    assert abs(wc-omega(K)) < 1e-9
    assert all(radius(Bf(K), 1-omega(K)*(1-l)) < 1 for l in np.linspace(-0.999, 0.9, 150))
    assert radius(Bf(K), 1-1.01*omega(K)*2) > 1
    xi = 1-mp.mpf(K+2)/(2*K+3)*mp.mpf('0.01')
    rt = mp.polyroots([1]+[-xi*mp.mpf(b.numerator)/b.denominator for b in B_exact(K)],
                      maxsteps=400, extraprec=200)
    assert max(abs(r) for r in rt) < 1
    print(f"K={K} critical omega (roots)={wc:.8f}; 1-radius at lam=0.99: {float(1-max(abs(r) for r in rt)):.3e}")
rc = radius(Bf(1), 1-omega(1)*(1-0.9*np.exp(0.2j)))
assert rc > 1
print(f"complex lam=0.9exp(0.2i), K=1: spectral radius {rc:.4f}")
xc = brentq(lambda x: radius([3., -3., 1.], x)-1, 0.1, 0.9)
assert abs(xc-0.5) < 1e-9
print(f"polynomial predictor (3,-3,1): unstable above xi={xc:.6f}")

# driven recurrence: transfer function
xi, t0 = 0.4, 0.05
for K in range(3):
    B = Bf(K); hist = np.ones(K+2, complex)
    for s in range(1500):
        hist = np.r_[(1-xi)*np.exp(1j*t0*s)+xi*(B@hist), hist[:-1]]
    T = hist[0]/np.exp(1j*t0*1499)
    re, im = xi/(1-xi)*(K+2)/(2*(2*K+1))*t0**2, -xi/(1-xi)*lead(K)*t0**(2*K+3)
    assert abs((T.real-1)/re-1) < 0.02 and abs(T.imag/im-1) < 0.02  # O(theta^2) remainder
    print(f"xi=0.4 theta=0.05 K={K}: ReT-1={T.real-1:.4e} (lead {re:.4e}) ImT={T.imag:.4e} (lead {im:.4e})")

# Verlet oscillator coupled to ASPC, Omega=1, c=1/2: rate from the exact step matrix
def rate(B, xi, h):
    n = len(B); h = mp.mpf(h); xi = mp.mpf(xi); c = mp.mpf('0.5')
    Mx = mp.zeros(n+2)
    Mx[0, 0] = 2-h*h*(1+c); Mx[0, 1] = -1; Mx[0, 2] = h*h*c; Mx[1, 0] = 1
    for k in range(3): Mx[2, k] = (1-xi)*Mx[0, k]
    for j, b in enumerate(B): Mx[2, 2+j] += xi*mp.mpf(b.numerator)/b.denominator
    for j in range(1, n): Mx[2+j, 1+j] = 1
    z = min(mp.eig(Mx, left=False, right=False), key=lambda e: abs(e-mp.expj(h)))
    return float(2*mp.log(abs(z))/h)
for K in range(3):
    for xi in (0.4, -0.05):
        r = rate(B_exact(K), xi, 0.02); f = -0.5*xi/(1-xi)*lead(K)*0.02**(2*K+3)
        assert abs(r/f-1) < 0.01
        print(f"model Omega=1 c=0.5 h=0.02 K={K} xi={xi}: dlnE/dt={r:.4e} (formula {f:.4e})")
poly = [Fr(3), Fr(-3), Fr(1)]
pp = log(abs(rate(poly, 0.4, 0.04)/rate(poly, 0.4, 0.02)), 2)
pa = log(abs(rate(B_exact(1), 0.4, 0.04)/rate(B_exact(1), 0.4, 0.02)), 2)
assert abs(pp-3) < 0.05 and abs(pa-5) < 0.05
print(f"drift exponent, 3 history points: polynomial {pp:.3f}, ASPC K=1 {pa:.3f}")

# ---------- NaCl RHF/STO-3G ----------
mkmol = lambda R: gto.M(atom=f"Na 0 0 0; Cl 0 0 {R}", unit='Bohr', basis='sto-3g', verbose=0)
def mpow(Sm, p):
    e, v = np.linalg.eigh(Sm); return (v*e**p)@v.T
nn, mid, half, nocc, ZZ = 12, 4.3, 0.6, 14, 11*17
xs = np.cos(pi*(np.arange(nn)+0.5)/nn); hn, Gn = [], []
for x in xs:
    m = mkmol(mid+half*x); X = mpow(m.intor('int1e_ovlp'), -0.5)
    hn.append((X@(m.intor('int1e_kin')+m.intor('int1e_nuc'))@X).ravel())
    e = m.intor('int2e')
    for _ in range(4): e = np.tensordot(e, X, axes=(0, 0))
    Gn.append((e-0.25*(np.einsum('prqs->pqrs', e)+np.einsum('psqr->pqrs', e))).ravel())
hn, Gn = np.array(hn), np.array(Gn); nb = m.nao; n2 = nb*nb
Vi = np.linalg.inv(ch.chebvander(xs, nn-1)); Dm = ch.chebder(np.eye(nn))
def wts(R):
    x = np.array([(R-mid)/half])
    return ch.chebvander(x, nn-1)[0]@Vi, ch.chebvander(x, nn-2)[0]@Dm@Vi/half
def geom(R):
    w, dw = wts(R)
    return w@hn, (w@Gn).reshape(n2, n2), dw@hn, (dw@Gn).reshape(n2, n2), R
def dens(F):
    C = np.linalg.eigh(F.reshape(nb, nb))[1][:, :nocc]; return (2*C@C.T).ravel()
def solve(g, D):
    for _ in range(3000):
        Dn = dens(g[0]+g[1]@D)
        if np.abs(Dn-D).max() < 1e-12: return Dn
        D = Dn
    raise AssertionError("Roothaan iteration not converged")
energy = lambda g, D: g[0]@D+0.5*D@(g[1]@D)+ZZ/g[4]
force = lambda g, D: -(g[2]@D+0.5*D@(g[3]@D)-ZZ/g[4]**2)
m = mkmol(4.25); mf = scf.RHF(m); mf.chkfile = None; mf.conv_tol = 1e-11; mf.kernel()
Sh = mpow(m.intor('int1e_ovlp'), 0.5); g = geom(4.25)
D0 = solve(g, (Sh@mf.make_rdm1()@Sh).ravel())
assert abs(energy(g, D0)-mf.e_tot) < 1e-6
assert abs(force(g, D0)+mf.nuc_grad_method().kernel()[1, 2]) < 1e-5
def fbo(R):
    g = geom(R); return force(g, solve(g, D0))
R0 = brentq(fbo, 3.9, 4.7, xtol=1e-10); kf = -(fbo(R0+0.005)-fbo(R0-0.005))/0.01
ma = m.atom_mass_list(isotope_avg=True); mu_u = ma[0]*ma[1]/(ma[0]+ma[1])
mu = mu_u/pc['electron mass in u'][0]; Om = (kf/mu)**0.5; Tp = 2*pi/Om
fs = pc['atomic unit of time'][0]*1e15; meV = pc['Hartree energy in eV'][0]*1e3
A = 0.05; Evib = 0.5*kf*A*A; NG = 80
print(f"NaCl: R0={R0:.4f} bohr, k={kf:.5f} Ha/bohr^2, reduced mass={mu_u:.4f} u")
print(f"wavenumber={Om*pc['hartree-inverse meter relationship'][0]/100:.1f} cm^-1, period={Tp*fs:.2f} fs")
print(f"A={A} bohr, E_vib={Evib:.4e} Ha, h(40)={Tp*fs/40:.3f} fs, h(80)={Tp*fs/80:.3f} fs")
gs = [geom(R0+A*np.cos(2*pi*i/NG)) for i in range(NG//2+1)]
Ds = [solve(g, D0) for g in gs]; idx = lambda s: min(s % NG, NG-s % NG)
def response(g, D):
    e, C = np.linalg.eigh((g[0]+g[1]@D).reshape(nb, nb)); f = 2.0*(np.arange(nb) < nocc)
    df = f[:, None]-f[None, :]; de = np.where(df != 0, e[:, None]-e[None, :], 1.0)
    return np.kron(C, C), (df/de).ravel()
Lam = []
for g, D in zip(gs, Ds):
    U, w = response(g, D); Lam.append((U*w)@(U.T@g[1]))
g, D, I = gs[20], Ds[20], np.eye(n2)
v = np.random.default_rng(1).normal(size=(nb, nb)); v = (v+v.T).ravel()
fd = (dens(g[0]+g[1]@(D+1e-5*v))-dens(g[0]+g[1]@(D-1e-5*v)))/2e-5
assert np.abs(fd-Lam[20]@v).max() < 1e-5*np.abs(fd).max()
ev = np.concatenate([np.linalg.eigvals(Lam[i]) for i in (0, 20, 40)])
assert np.abs(ev.imag).max() < 1e-6 and np.abs(ev.real).max() < 1
lmin, lmax = ev.real.min(), ev.real.max()
print(f"Roothaan Jacobian eigenvalues on path: lam_min={lmin:.4f}, lam_max={lmax:.4f}")
def aspc(K, N):
    st = NG//N; B, w = Bf(K), omega(K)
    rho = max(radius(B, 1-w*(1-l)) for l in (lmin, lmax))
    cyc = ceil(min(2400, max(200, log(1e-12)/log(rho)))/N)+3
    hist = np.array([Ds[idx(j*st)] for j in range(1, K+3)]); W = np.zeros(cyc); err = 0
    for s in range(cyc*N):
        i = idx(s*st); g = gs[i]; p = B@hist
        Dn = w*dens(g[0]+g[1]@p)+(1-w)*p
        hist[1:] = hist[:-1].copy(); hist[0] = Dn
        if s >= (cyc-3)*N:
            W[s//N] += force(g, Dn)*(-A*np.sin(2*pi*(s % N)/N))*2*pi/N
            err = max(err, np.abs(Dn-Ds[i]).max())
    assert np.ptp(W[-3:]) < 0.02*abs(W[-3:].mean())
    return W[-3:].mean(), err
spec = np.fft.rfft(np.array([Ds[idx(s)] for s in range(NG)]), axis=0)
kk = np.arange(NG//2+1); spec[7:] = 0
Fp = [g[2]+g[3]@D for g, D in zip(gs, Ds)]
U, wr = response(gs[20], Ds[20]); d = np.linalg.solve(I-Lam[20], (U*wr)@(U.T@Fp[20]))
met = np.where(wr != 0, -1/np.where(wr != 0, wr, 1), 0); Wsave = {}
for K in range(3):
    w, mm = omega(K), 2*K+3
    der = np.fft.irfft(spec*((1j*kk)**mm)[:, None], NG, axis=0)  # derivative in phase Omega*t
    u = []
    for L, F in zip(Lam, Fp):
        Xi = (1-w)*I+w*L; u.append(Xi.T@np.linalg.solve((I-Xi).T, F))
    coef = sum(-(u[idx(s)]@der[s])*(-A*np.sin(2*pi*s/NG)) for s in range(NG))*2*pi/NG*(-1)**K*lead(K)
    kap = (U.T@d)@(met*(U.T@(((1-w)*I+w*Lam[20])@d)))/w
    if K == 0: assert abs(coef/(-pi*A*A*lead(K)*kap)-1) < 0.05  # O(A^2) remainder
    xmin, xmax = 1-w*(1-lmin), 1-w*(1-lmax)
    print(f"K={K}: omega={w:.4f} xi in [{xmin:.4f},{xmax:.4f}] kappa={kap:.4e} Ha/bohr^2")
    print(f"  W/theta^{mm}: path formula {coef:.4e} Ha, small-A {-pi*A*A*lead(K)*kap:.4e} Ha")
    res = {N: aspc(K, N) for N in (40, 80)}
    rat = {N: res[N][0]/(coef*(2*pi/N)**mm) for N in res}
    for N in res:
        dr = res[N][0]/(Tp*fs*1e-3)
        print(f"  N={N}: W={res[N][0]:.4e} Ha/cycle ratio={rat[N]:.4f} drift={dr:.3e} Ha/ps={dr*meV:.3e} meV/ps max|D-D*|={res[N][1]:.3e}")
    po, pe = log(res[40][0]/res[80][0], 2), log(res[40][1]/res[80][1], 2)
    rich = (4*rat[80]-rat[40])/3
    print(f"  exponents: W {po:.3f}, density error {pe:.3f}; extrapolated ratio {rich:.4f}")
    assert abs(po-mm) < 0.4 and abs(pe-2) < 0.3 and abs(rich-1) < 0.04
    if xmin > 0: assert res[80][0] < 0
    Wsave[K] = res[40][0]

# free velocity-Verlet run, K=0, 40 steps per period
Eg = np.array([energy(g, D) for g, D in zip(gs, Ds)])
pot = np.polynomial.Chebyshev.fit([g[4] for g in gs], Eg-Eg[20], 8)
Gs = Gn.reshape(nn*n2, n2); con = lambda D: (Gs@D).reshape(nn, n2)
h = Tp/40; R, vel = R0+A, 0.0; hist = [Ds[0]]; F = force(gs[0], Ds[0]); Es = []
B, w = Bf(0), omega(0)
for s in range(480):
    vel += 0.5*h*F/mu; R += h*vel; wv, dw = wts(R)
    if len(hist) < 2: Dn = solve(geom(R), hist[0])
    else:
        p = B[0]*hist[0]+B[1]*hist[1]; Dn = w*dens(wv@hn+wv@con(p))+(1-w)*p
    hist = [Dn, hist[0]]
    F = -((dw@hn)@Dn+0.5*Dn@(dw@con(Dn))-ZZ/R**2); vel += 0.5*h*F/mu
    Es.append(0.5*mu*vel**2+pot(R))
box = np.ones(40)/40
sm = np.convolve(np.convolve(np.log(Es[40:]), box, 'valid'), box, 'valid')
md = np.polyfit(np.arange(len(sm))/40, sm, 1)[0]; pr = Wsave[0]/Evib
print(f"free MD K=0 N=40: dlnE per N steps={md:.4e}, W/E_vib={pr:.4e}")
assert abs(md/pr-1) < 0.10  # time-step effect: added mass from the time-even force error, partly offset by Verlet corrections
print("every check passed")
```

Output:

```
K=0 B=['2', '-1'] S2=-2 S_3=-6 n/N=1.00000
K=1 B=['5/2', '-2', '1/2'] S2=-1 S_5=60 n/N=0.50000
K=2 B=['14/5', '-14/5', '6/5', '-1/5'] S2=-4/5 S_7=-1008 n/N=0.20000
K=3 B=['3', '-24/7', '27/14', '-4/7', '1/14'] S2=-5/7 S_9=25920 n/N=0.07143
K=0 critical omega (roots)=0.66666667; 1-radius at lam=0.99: 3.339e-03
K=1 critical omega (roots)=0.60000000; 1-radius at lam=0.99: 6.953e-05
K=2 critical omega (roots)=0.57142857; 1-radius at lam=0.99: 7.152e-07
K=3 critical omega (roots)=0.55555556; 1-radius at lam=0.99: 5.767e-09
K=4 critical omega (roots)=0.54545455; 1-radius at lam=0.99: 4.133e-11
complex lam=0.9exp(0.2i), K=1: spectral radius 1.2579
polynomial predictor (3,-3,1): unstable above xi=0.500000
xi=0.4 theta=0.05 K=0: ReT-1=1.6670e-03 (lead 1.6667e-03) ImT=-8.3559e-05 (lead -8.3333e-05)
xi=0.4 theta=0.05 K=1: ReT-1=8.3594e-04 (lead 8.3333e-04) ImT=-1.0425e-07 (lead -1.0417e-07)
xi=0.4 theta=0.05 K=2: ReT-1=6.6781e-04 (lead 6.6667e-04) ImT=-1.0419e-10 (lead -1.0417e-10)
model Omega=1 c=0.5 h=0.02 K=0 xi=0.4: dlnE/dt=-2.6674e-06 (formula -2.6667e-06)
model Omega=1 c=0.5 h=0.02 K=0 xi=-0.05: dlnE/dt=1.9047e-07 (formula 1.9048e-07)
model Omega=1 c=0.5 h=0.02 K=1 xi=0.4: dlnE/dt=-5.3337e-10 (formula -5.3333e-10)
model Omega=1 c=0.5 h=0.02 K=1 xi=-0.05: dlnE/dt=3.8095e-11 (formula 3.8095e-11)
model Omega=1 c=0.5 h=0.02 K=2 xi=0.4: dlnE/dt=-8.5333e-14 (formula -8.5333e-14)
model Omega=1 c=0.5 h=0.02 K=2 xi=-0.05: dlnE/dt=6.0952e-15 (formula 6.0952e-15)
drift exponent, 3 history points: polynomial 2.998, ASPC K=1 5.000
NaCl: R0=4.1967 bohr, k=0.14881 Ha/bohr^2, reduced mass=13.9458 u
wavenumber=531.0 cm^-1, period=62.82 fs
A=0.05 bohr, E_vib=1.8601e-04 Ha, h(40)=1.570 fs, h(80)=0.785 fs
Roothaan Jacobian eigenvalues on path: lam_min=-0.2185, lam_max=0.3579
K=0: omega=0.6667 xi in [0.1877,0.5719] kappa=7.6933e-02 Ha/bohr^2
  W/theta^3: path formula -6.0545e-04 Ha, small-A -6.0423e-04 Ha
  N=40: W=-2.4276e-06 Ha/cycle ratio=1.0345 drift=-3.865e-05 Ha/ps=-1.052e+00 meV/ps max|D-D*|=1.294e-04
  N=80: W=-2.9583e-07 Ha/cycle ratio=1.0086 drift=-4.709e-06 Ha/ps=-1.281e-01 meV/ps max|D-D*|=3.183e-05
  exponents: W 3.037, density error 2.023; extrapolated ratio 0.9999
K=1: omega=0.6000 xi in [0.2689,0.6147] kappa=9.6399e-02 Ha/bohr^2
  W/theta^5: path formula -3.8144e-04 Ha, small-A -3.7856e-04 Ha
  N=40: W=-3.7135e-08 Ha/cycle ratio=1.0180 drift=-5.911e-07 Ha/ps=-1.609e-02 meV/ps max|D-D*|=8.206e-05
  N=80: W=-1.1448e-09 Ha/cycle ratio=1.0043 drift=-1.822e-08 Ha/ps=-4.959e-04 meV/ps max|D-D*|=1.992e-05
  exponents: W 5.020, density error 2.042; extrapolated ratio 0.9998
K=2: omega=0.5714 xi in [0.3037,0.6331] kappa=1.0613e-01 Ha/bohr^2
  W/theta^7: path formula -1.7170e-04 Ha, small-A -1.6671e-04 Ha
  N=40: W=-4.1049e-10 Ha/cycle ratio=1.0132 drift=-6.535e-09 Ha/ps=-1.778e-04 meV/ps max|D-D*|=7.110e-05
  N=80: W=-3.1753e-12 Ha/cycle ratio=1.0032 drift=-5.055e-11 Ha/ps=-1.375e-06 meV/ps max|D-D*|=1.745e-05
  exponents: W 7.014, density error 2.027; extrapolated ratio 0.9998
free MD K=0 N=40: dlnE per N steps=-1.2795e-02, W/E_vib=-1.3051e-02
every check passed
```
